**Averaged in-plane demagnetizing factor of a thin disk**

For a uniformly magnetized disk of radius $R$ and thickness $t\ll R$, the volume-averaged in-plane factor is $N_x=\frac{t}{2\pi R}[\ln(8R/t)-\frac12]$, where $N_x=-\langle H_x\rangle/M$. The program computes $N_x$ from the potential of the rim charges and from a direct average of their field, and asserts that the two agree. It computes the axial factor $N_z$ separately from face charges and asserts $2N_x+N_z=1$. Further assertions cover the thin-disk kernel, the mean logarithm of the height separation, the scaling of the remainder, the centre field, the domain-wall energy, the dipole limit of the stray field and the barrier in an opposing field. The output shows a formula error of 0.02% in magnitude at $t/R=0.08$ and 4.3% at $t/R=1$. For a 40 nm wide, 1.6 nm thick free layer with rough CoFeB/MgO parameters, the coherent barrier at 300 K is 83 $k_BT$, against 25 $k_BT$ when the disk is given the demagnetizing factors of an unbounded film. An uncompensated reference layer or operation at 358 K, each taken alone, lowers the barrier to about 58 to 59 $k_BT$.

## Program and output

```python
# Result under test: the volume-averaged in-plane demagnetizing factor of a
# uniformly magnetized disk (radius R, thickness t << R) is
#     N_x = t/(2 pi R) * [ln(8R/t) - 1/2].
# N_x = -<H_x>/M.  In the geometric functions lengths are in units of R,
# and tau = t/R.  N_z is the averaged factor along the disk axis.
# The example is a CoFeB/MgO perpendicular free layer with rough parameters.
import numpy as np
from scipy.integrate import quad
from scipy.optimize import minimize
from scipy.constants import mu_0, k as k_B

def integrate(f, a, b):
    return quad(f, a, b, epsabs=1e-12, epsrel=1e-10, limit=400)[0]

def thin_formula(tau):
    return tau / (2 * np.pi) * (np.log(8 / tau) - 0.5)

def factor_from_rim_potential(tau):
    # Coulomb interaction of rim charges; both heights integrated in closed form
    def integrand(psi):
        p = 2 * np.sin(psi / 2)
        heights = 2 * (tau * np.arcsinh(tau / p) - np.hypot(p, tau) + p)
        return np.cos(psi) * heights
    return 2 * integrate(integrand, 0, np.pi) / (4 * np.pi * tau)

def factor_from_field_average(tau):
    # field of the rim charge averaged over the volume, polar coordinates
    # centred on a rim point; distance p = tau*sinh(u)
    def inner(alpha):
        top = np.arcsinh(2 * np.cos(alpha) / tau)
        return 2 * tau**2 * integrate(lambda u: np.exp(-u) * np.cosh(u), 0, top)
    total = 2 * integrate(lambda a: np.cos(a) * inner(a), 0, np.pi / 2)
    return total / (4 * np.pi * tau)

def overlap_area(d):
    # common area of two unit disks whose centres are a distance d apart
    d = min(d, 2.0)
    return 2 * np.arccos(d / 2) - d / 2 * np.sqrt(4 - d * d)

def axial_factor_from_faces(tau):
    def integrand(u):
        return overlap_area(tau * np.sinh(u)) * (1 - np.tanh(u)) * tau * np.cosh(u)
    return integrate(integrand, 0, np.arcsinh(2 / tau)) / (np.pi * tau)

def local_factor(x, tau):
    # midplane point at distance x from the axis, on the line along M
    def integrand(phi):
        p2 = 1 + x * x - 2 * x * np.cos(phi)
        return np.cos(phi) * (np.cos(phi) - x) * tau / (p2 * np.sqrt(p2 + tau**2 / 4))
    return 2 * integrate(integrand, 0, np.pi) / (4 * np.pi)

def stray_factor(gap, tau, tau_ref):
    # average axial field in the free disk divided by M of an axial reference disk
    def integrand(d):
        f = lambda s: 1 / np.hypot(d, s)
        second_difference = f(gap) + f(gap + tau + tau_ref) - f(gap + tau) - f(gap + tau_ref)
        return d * overlap_area(d) * second_difference
    return integrate(integrand, 0, 2) / (2 * np.pi * tau)

# Near-contact kernel of two rim elements and the mean logarithm of separation
s_test = 0.01
kernel = 2 * integrate(lambda q: np.cos(q) / np.sqrt(4 * np.sin(q / 2)**2 + s_test**2), 0, np.pi)
kernel_thin = 2 * (np.log(8 / s_test) - 2)
assert abs(kernel / kernel_thin - 1) < 1e-3
mean_log = integrate(lambda u: 2 * (1 - u) * np.log(u), 0, 1)
assert abs(mean_log + 1.5) < 1e-8

# Three independent roads to the averaged factor, and the size of the remainder
table, remainder = [], []
for tau in (0.02, 0.08, 0.2, 0.5, 1.0):
    rim = factor_from_rim_potential(tau)
    field = factor_from_field_average(tau)
    axial = axial_factor_from_faces(tau)
    assert abs(rim - field) < 1e-8
    assert abs(2 * rim + axial - 1) < 1e-7
    table.append((tau, rim, thin_formula(tau), 100 * (thin_formula(tau) / rim - 1)))
for tau in (0.05, 0.1, 0.2, 0.4):
    difference = factor_from_rim_potential(tau) - thin_formula(tau)
    remainder.append(difference / (tau**3 * np.log(8 / tau)))
assert min(remainder) > 0 and max(remainder) / min(remainder) < 1.1
assert abs(table[0][3]) < 0.01 and abs(table[1][3]) < 0.1

# Example inputs, SI units; material values are rough typical ones
R, t = 20e-9, 1.6e-9
Ms, Ki, A_ex = 1.1e6, 1.3e-3, 15e-12
T_room, T_hot = 300.0, 358.0
T_bloch, anisotropy_power = 1000.0, 2.2
gap, t_ref = 1.0e-9, 1.0e-9
tau = t / R
V = np.pi * R**2 * t
Nx = thin_formula(tau)
Nx_num = factor_from_rim_potential(tau)
Nz_num = axial_factor_from_faces(tau)
Kd = mu_0 * Ms**2 / 2
K_surface = Ki / t
K_eff = K_surface - Kd * (1 - 3 * Nx)
K_film = K_surface - Kd
K_num = K_surface - Kd * (Nz_num - Nx_num)
assert abs(K_eff / K_num - 1) < 1e-3
barrier = K_eff * V / (k_B * T_room)
barrier_film = K_film * V / (k_B * T_room)

# Local field spread
centre = local_factor(0.0, tau)
near_rim = local_factor(1 - tau, tau)
assert abs(centre - tau / (4 * np.sqrt(1 + tau**2 / 4))) < 1e-9
assert centre < Nx_num < near_rim

# Domain wall energy: relax a discretized wall with A = K = 1, expect 4
grid = np.linspace(-8, 8, 81)
h_grid = grid[1] - grid[0]
def wall_energy(inner_angles):
    angles = np.concatenate(([0.0], inner_angles, [np.pi]))
    return np.sum(np.diff(angles)**2) / h_grid + h_grid * np.sum(np.sin(angles)**2)
start = np.pi * (grid[1:-1] + 8) / 16
relaxed = minimize(wall_energy, start, method="L-BFGS-B",
                   options={"maxfun": 200000, "maxiter": 2000})
assert abs(relaxed.fun / 4 - 1) < 0.01
wall_density = 4 * np.sqrt(A_ex * K_eff)
wall_barrier = wall_density * 2 * R * t / (k_B * T_room)
wall_width = np.pi * np.sqrt(A_ex / K_eff)
exchange_length = np.sqrt(A_ex / Kd)

# Stray field of the reference layer: far limit must be that of a point dipole
far_gap, thin = 30.0, 0.5
distance = far_gap + thin
dipole = np.pi * thin / (2 * np.pi * distance**3)
assert abs(stray_factor(far_gap, thin, thin) / dipole - 1) < 0.01
B_stray = mu_0 * Ms * stray_factor(gap / R, tau, t_ref / R)
B_aniso = 2 * K_eff / Ms
h = B_stray / B_aniso
assert 0 < h < 1
theta = np.linspace(0, np.pi, 200001)
energy = np.sin(theta)**2 - 2 * h * np.cos(theta)
assert abs(energy.max() - energy[-1] - (1 - h)**2) < 1e-8
barrier_stray = barrier * (1 - h)**2

# Temperature of use
m_ratio = (1 - (T_hot / T_bloch)**1.5) / (1 - (T_room / T_bloch)**1.5)
K_hot = K_surface * m_ratio**anisotropy_power - Kd * m_ratio**2 * (1 - 3 * Nx)
barrier_hot = K_hot * V / (k_B * T_hot)

print("Rim kernel at s/R = 0.01, numerical (units 1/R):", f"{kernel:.5f}")
print("Rim kernel at s/R = 0.01, thin limit (units 1/R):", f"{kernel_thin:.5f}")
print("Mean of ln(s/t) (dimensionless):", f"{mean_log:.6f}")
print("Dimensionless: t/R, N_x numerical, N_x formula; error in %")
for row in table:
    print(f"  {row[0]:.2f}  {row[1]:.6f}  {row[2]:.6f}  {row[3]:.4f}")
print("Remainder/[(t/R)^3 ln(8R/t)], t/R = 0.05, 0.1, 0.2, 0.4:",
      " ".join(f"{q:.5f}" for q in remainder))
print(f"Radius: {R*1e9:.1f} nm")
print(f"Thickness: {t*1e9:.1f} nm")
print(f"Volume: {V*1e27:.1f} nm^3")
print(f"Saturation magnetization (rough input): {Ms/1e3:.0f} kA/m")
print(f"Interface anisotropy (rough input): {Ki*1e3:.2f} mJ/m^2")
print(f"Exchange stiffness (rough input): {A_ex*1e12:.1f} pJ/m")
print(f"Prefactor t/(2 pi R): {tau/(2*np.pi):.6f}")
print(f"ln(8R/t): {np.log(8/tau):.5f}")
print(f"N_x from formula: {Nx:.5f}")
print(f"N_x numerical: {Nx_num:.5f}")
print(f"N_z numerical from faces: {Nz_num:.5f}")
print(f"1 - 3 N_x: {1-3*Nx:.5f}")
print(f"Average in-plane demagnetizing field mu0 N_x Ms: {mu_0*Nx*Ms*1e3:.1f} mT")
print(f"mu0 Ms^2/2: {Kd/1e3:.1f} kJ/m^3")
print(f"K_i/t: {K_surface/1e3:.1f} kJ/m^3")
print(f"Effective anisotropy, disk: {K_eff/1e3:.1f} kJ/m^3")
print(f"Effective anisotropy, numerical factors: {K_num/1e3:.1f} kJ/m^3")
print(f"Effective anisotropy, unbounded film: {K_film/1e3:.1f} kJ/m^3")
print(f"Coherent barrier at {T_room:.0f} K, disk: {barrier:.1f} k_B T")
print(f"Same volume with film anisotropy: {barrier_film:.1f} k_B T")
print(f"Local factor at centre: {centre:.5f}")
print(f"Local factor one thickness inside rim: {near_rim:.5f}")
print(f"Exchange length: {exchange_length*1e9:.2f} nm")
print(f"Relaxed wall energy / sqrt(A K): {relaxed.fun:.4f}")
print(f"Wall energy density: {wall_density*1e3:.2f} mJ/m^2")
print(f"Wall width pi sqrt(A/K): {wall_width*1e9:.1f} nm")
print(f"Crude wall barrier at {T_room:.0f} K: {wall_barrier:.1f} k_B T")
print(f"Reference layer thickness: {t_ref*1e9:.1f} nm; gap: {gap*1e9:.1f} nm")
print(f"Average stray field: {B_stray*1e3:.1f} mT")
print(f"Anisotropy field 2K/Ms: {B_aniso*1e3:.1f} mT")
print(f"Field ratio h: {h:.4f}")
print(f"Barrier lowered by stray field: {barrier_stray:.1f} k_B T")
print(f"Bloch temperature (rough input): {T_bloch:.0f} K")
print(f"Anisotropy power (rough input): {anisotropy_power:.1f}")
print(f"Ms({T_hot:.0f} K)/Ms({T_room:.0f} K): {m_ratio:.4f}")
print(f"Effective anisotropy at {T_hot:.0f} K: {K_hot/1e3:.1f} kJ/m^3")
print(f"Coherent barrier at {T_hot:.0f} K: {barrier_hot:.1f} k_B T")
print("finished without a failed check")
```

Printed output:

```
Rim kernel at s/R = 0.01, numerical (units 1/R): 9.36946
Rim kernel at s/R = 0.01, thin limit (units 1/R): 9.36922
Mean of ln(s/t) (dimensionless): -1.500000
Dimensionless: t/R, N_x numerical, N_x formula; error in %
  0.02  0.017480  0.017480  -0.0014
  0.08  0.052281  0.052269  -0.0236
  0.20  0.101662  0.101505  -0.1540
  0.50  0.182716  0.180847  -1.0229
  1.00  0.262755  0.251376  -4.3307
Remainder/[(t/R)^3 ln(8R/t)], t/R = 0.05, 0.1, 0.2, 0.4: 0.00522 0.00526 0.00531 0.00537
Radius: 20.0 nm
Thickness: 1.6 nm
Volume: 2010.6 nm^3
Saturation magnetization (rough input): 1100 kA/m
Interface anisotropy (rough input): 1.30 mJ/m^2
Exchange stiffness (rough input): 15.0 pJ/m
Prefactor t/(2 pi R): 0.012732
ln(8R/t): 4.60517
N_x from formula: 0.05227
N_x numerical: 0.05228
N_z numerical from faces: 0.89544
1 - 3 N_x: 0.84319
Average in-plane demagnetizing field mu0 N_x Ms: 72.3 mT
mu0 Ms^2/2: 760.3 kJ/m^3
K_i/t: 812.5 kJ/m^3
Effective anisotropy, disk: 171.4 kJ/m^3
Effective anisotropy, numerical factors: 171.5 kJ/m^3
Effective anisotropy, unbounded film: 52.2 kJ/m^3
Coherent barrier at 300 K, disk: 83.2 k_B T
Same volume with film anisotropy: 25.4 k_B T
Local factor at centre: 0.01998
Local factor one thickness inside rim: 0.14115
Exchange length: 4.44 nm
Relaxed wall energy / sqrt(A K): 3.9978
Wall energy density: 6.41 mJ/m^2
Wall width pi sqrt(A/K): 29.4 nm
Crude wall barrier at 300 K: 99.1 k_B T
Reference layer thickness: 1.0 nm; gap: 1.0 nm
Average stray field: 50.2 mT
Anisotropy field 2K/Ms: 311.7 mT
Field ratio h: 0.1611
Barrier lowered by stray field: 58.6 k_B T
Bloch temperature (rough input): 1000 K
Anisotropy power (rough input): 2.2
Ms(358 K)/Ms(300 K): 0.9403
Effective anisotropy at 358 K: 142.8 kJ/m^3
Coherent barrier at 358 K: 58.1 k_B T
finished without a failed check
```
